# Carriers from Frozen Native Defects versus Full Room-Temperature Defect Equilibrium: verification in Python

```python
"""Carriers from defects equilibrated at growth and frozen on cooling.

Result under test: growth neutrality fixes each native-defect total; at room
temperature only charge states, donors and bands re-equilibrate. This is
compared with full room-temperature defect equilibrium.
Symbols: EF Fermi level above the valence-band edge (eV), T temperature (K),
n electrons, p holes, E3 formation energy of the triply negative gallium
vacancy with EF at the conduction-band edge, dmu_O oxygen chemical potential
relative to half an O2 molecule at 0 K. Densities are in cm^-3.
Material parameters are rough, round values in the regime of Si-doped
beta-Ga2O3.
"""
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import bisect, brentq, minimize, minimize_scalar

K = sc.k / sc.e
T_GROWTH, T_ROOM, T_HOT = 1200.0, 300.0, 423.0
GAP, MASS_E, MASS_H = 4.8, 0.28, 3.0
DONORS, DONOR_DEPTH = 1e17, 0.04
GA_SITES, O_SITES = 3.8e22, 5.7e22
HEAT = -10.5                      # formation enthalpy per Ga2O3 unit, eV
GA_NEUTRAL, O_NEUTRAL = 10.5, 4.7  # neutral vacancies, elemental references
GA_LEVELS = (1.7, 2.2, 2.7)       # (0/-), (-/2-), (2-/3-)
O_LEVELS = (3.0, 3.6)             # (+/0), (2+/+): negative U


def band_density(mass, T):
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * T / sc.h**2)**1.5 * 1e-6


def fermi_half(eta):
    """Normalized Fermi integral of order 1/2, by substitution x=t^2."""
    t, step = np.linspace(0, np.sqrt(max(eta, 0) + 40), 401, retstep=True)
    return 2 / np.sqrt(np.pi) * step * np.sum(
        2 * t**2 / (1 + np.exp(t**2 - eta)))


def make_defects(dmu_O, levels=GA_LEVELS, neutral=GA_NEUTRAL, multiplier=1.0):
    """Each entry: sites, charges, energies at EF=0, spin degeneracies."""
    ga0 = neutral + (HEAT - 3 * dmu_O) / 2
    ox0 = O_NEUTRAL + dmu_O
    return [
        (GA_SITES * multiplier, np.array([0, -1, -2, -3]),
         ga0 + np.concatenate(([0], np.cumsum(levels))),
         np.array([4., 3., 2., 1.])),
        (O_SITES, np.array([0, 1, 2]),
         ox0 - np.concatenate(([0], np.cumsum(O_LEVELS))),
         np.array([1., 2., 1.]))]


def populations(EF, T, defects, totals=None):
    result = []
    for i, (sites, charge, energy, spin) in enumerate(defects):
        log_weight = np.log(spin) - (energy + charge * EF) / (K * T)
        if totals is None:
            result.append(sites * np.exp(log_weight))
        else:
            weight = np.exp(log_weight - log_weight.max())
            result.append(totals[i] * weight / weight.sum())
    return result


def defect_charge(EF, T, defects, totals=None):
    pops = populations(EF, T, defects, totals)
    return sum(np.dot(d[1], c) for d, c in zip(defects, pops))


def solve(T, defects, totals=None, donors=DONORS, gap=GAP,
          depth=DONOR_DEPTH, degenerate=True):
    nc, nv = band_density(MASS_E, T), band_density(MASS_H, T)

    def carriers(EF):
        eta = (EF - gap) / (K * T)
        n = nc * (fermi_half(eta) if degenerate else np.exp(eta))
        p = nv * np.exp(-EF / (K * T))
        plus = donors / (1 + 2 * np.exp((EF - gap + depth) / (K * T)))
        return n, p, plus

    def balance(EF):
        n, p, plus = carriers(EF)
        return p - n + plus + defect_charge(EF, T, defects, totals)

    EF = bisect(balance, 0.0, gap + 0.4, xtol=1e-14, maxiter=200)
    n, p, plus = carriers(EF)
    pops = populations(EF, T, defects, totals)
    return SimpleNamespace(EF=EF, n=n, p=p, plus=plus, pops=pops,
                           totals=[c.sum() for c in pops])


def compare(dmu_O, donors=DONORS):
    defects = make_defects(dmu_O)
    growth = solve(T_GROWTH, defects, donors=donors)
    frozen = solve(T_ROOM, defects, growth.totals, donors=donors)
    full = solve(T_ROOM, defects, donors=donors)
    return growth, frozen, full


def edge_energy(dmu_O):
    return make_defects(dmu_O)[0][2][3] - 3 * GAP


# Electron density: special function and direct density-of-states integral.
for eta in (-8.0, -1.0, 2.0, 8.0):
    reference = float(mp.re(-mp.polylog(mp.mpf(3) / 2, -mp.exp(eta))))
    assert abs(fermi_half(eta) / reference - 1) < 1e-7
kt_joule = sc.k * T_ROOM
dos = (2 * MASS_E * sc.m_e)**1.5 / (2 * np.pi**2 * sc.hbar**3)
integral = quad(lambda x: np.sqrt(x) / (1 + np.exp(x + 1)), 0, 60,
                epsabs=1e-12, limit=200)[0]
direct_n = dos * kt_joule**1.5 * integral * 1e-6
assert abs(direct_n / (band_density(MASS_E, T_ROOM) * fermi_half(-1)) - 1) < 1e-6

# Model variant whose last acceptor level is crossed during cooling.
variant = make_defects(-1.4, levels=(1.7, 2.2, 4.3), neutral=8.9)
ideal = dict(depth=-5.0, degenerate=False)
UNIT = 1e17


def free_energy(c2, c3, n, T):
    """Explicit free energy of two vacancy charge states and electrons."""
    energy = variant[0][2]
    value = n * GAP + K * T * n * (
        np.log(n * UNIT / band_density(MASS_E, T)) - 1)
    for c, e, g in ((c2, energy[2], 2), (c3, energy[3], 1)):
        value += c * e + K * T * c * (np.log(c * UNIT / (g * GA_SITES)) - 1)
    return value


def growth_objective(logs):
    c2, c3 = np.exp(logs)
    n = DONORS / UNIT - 2 * c2 - 3 * c3
    return free_energy(c2, c3, n, T_GROWTH) if n > 0 else 1e9


minimum = minimize(growth_objective, np.log([0.2, 0.05]), method="Nelder-Mead",
                   options=dict(xatol=1e-9, fatol=1e-15, maxiter=3000))
ideal_growth = solve(T_GROWTH, variant, **ideal)
assert np.allclose(np.exp(minimum.x) * UNIT, ideal_growth.pops[0][2:], rtol=1e-4)

T_TEST = 600.0
total = ideal_growth.totals[0] / UNIT
lower = max(np.exp(-14), DONORS / UNIT - 3 * total + 1e-12)
upper = DONORS / UNIT - 2 * total - 1e-12


def frozen_objective(log_n):
    n = np.exp(log_n)
    c3 = DONORS / UNIT - 2 * total - n
    return free_energy(total - c3, c3, n, T_TEST)


minimum = minimize_scalar(frozen_objective, bounds=(np.log(lower), np.log(upper)),
                          method="bounded", options=dict(xatol=1e-10))
ideal_frozen = solve(T_TEST, variant, ideal_growth.totals, **ideal)
assert abs(np.exp(minimum.x) * UNIT / ideal_frozen.n - 1) < 1e-4

# Slopes that guarantee unique neutrality roots.
for totals, T, EF in ((None, T_GROWTH, 4.1),
                      (ideal_growth.totals, T_ROOM, 4.3)):
    step = 1e-4
    numeric = (defect_charge(EF + step, T, variant, totals)
               - defect_charge(EF - step, T, variant, totals)) / (2 * step)
    formula = 0.0
    for d, c in zip(variant, populations(EF, T, variant, totals)):
        second = np.dot(d[1]**2, c)
        if totals is not None:
            second -= np.dot(d[1], c)**2 / c.sum()
        formula -= second / (K * T)
    assert abs(numeric / formula - 1) < 1e-4

# Main comparison.
RICH, POOR = -1.4, -2.0
rich, poor = compare(RICH), compare(POOR)
inventory = [s.n + DONORS - s.plus for s in rich[:2]]
assert abs(inventory[1] / inventory[0] - 1) < 1e-4
assert rich[1].n > 100 * rich[2].n
assert poor[1].totals[0] > 10 * poor[2].totals[0]
assert abs(poor[1].n / poor[2].n - 1) < 0.02

# Crossover and strong-compensation limits.
crossover_formula = (4.5 * np.log(T_GROWTH / T_ROOM) * K * T_GROWTH * T_ROOM
                     / (T_GROWTH - T_ROOM))


def log_vacancy_ratio(dmu_O, donors):
    _, frozen, full = compare(dmu_O, donors)
    return np.log(frozen.totals[0] / full.totals[0])


crossovers = [edge_energy(brentq(log_vacancy_ratio, -2.4, -1.4, args=(nd,),
                                 xtol=1e-8)) for nd in (1e15, DONORS)]
assert abs(crossovers[0] - crossover_formula) < 0.001


def donor_bound_ratio(T):
    """Electrons on donors per free electron when donors are nearly empty."""
    return 2 * DONORS * np.exp(DONOR_DEPTH / (K * T)) / band_density(MASS_E, T)


strong = compare(-0.7)
law_growth, law_full = [
    band_density(MASS_E, T) * (DONORS / (3 * GA_SITES))**(1 / 3)
    * np.exp(edge_energy(-0.7) / (3 * K * T)) for T in (T_GROWTH, T_ROOM)]
law_frozen = (law_growth * (1 + donor_bound_ratio(T_GROWTH))
              / (1 + donor_bound_ratio(T_ROOM)))
# Neglected free-electron charge is a few percent of the donor charge here,
# and the cube root reduces its effect on n to about one percent.
for state, estimate in zip(strong, (law_growth, law_frozen, law_full)):
    assert abs(state.n / estimate - 1) < 0.02

# Re-occupation compared with artificially held growth charges.
variant_growth = solve(T_GROWTH, variant)
variant_room = solve(T_ROOM, variant, variant_growth.totals)
held_defects, held_totals = [], []
for d, pops in zip(variant, variant_growth.pops):
    for charge, c in zip(d[1], pops):
        held_defects.append((1.0, np.array([charge]), np.zeros(1), np.ones(1)))
        held_totals.append(c)
held = solve(T_ROOM, held_defects, held_totals)
mean_charge = [np.dot(variant[0][1], s.pops[0]) / s.totals[0]
               for s in (variant_growth, variant_room)]
assert variant_room.n < 1e-3 * held.n
assert abs(variant_room.EF - 4.3) < 0.1

# Oxygen gas: translation, odd rotational levels, vibration and spin.
O2_MASS = 32 * sc.atomic_mass
INERTIA = O2_MASS / 4 * (1.21e-10)**2
THETA_ROT = sc.hbar**2 / (2 * INERTIA * sc.k)
THETA_VIB = sc.h * sc.c * 1.58e5 / sc.k


def rotation_sum(T):
    j = np.arange(1, 301, 2)
    return np.sum((2 * j + 1) * np.exp(-j * (j + 1) * THETA_ROT / T))


def oxygen_mu(T, pressure):
    wavelength = sc.h / np.sqrt(2 * np.pi * O2_MASS * sc.k * T)
    internal = 3 * rotation_sum(T) / (1 - np.exp(-THETA_VIB / T))
    return -0.5 * K * T * np.log(sc.k * T / (pressure * wavelength**3) * internal)


assert abs(rotation_sum(T_ROOM) / (T_ROOM / (2 * THETA_ROT)) - 1) < 0.01
gas = []
for dmu in (RICH, POOR):
    pressure = 1e5 * np.exp(2 * (dmu - oxygen_mu(T_GROWTH, 1e5)) / (K * T_GROWTH))
    room_mu = oxygen_mu(T_ROOM, pressure)
    gas.append((pressure, room_mu, solve(T_ROOM, make_defects(room_mu)).n))
assert gas[1][2] < 1e-3 * poor[1].n

# Rough freeze-in estimate for vacancy transport to a surface, tau = L^2/D.
# It leaves out the built-in field, which speeds up the charged vacancies and
# lowers the freeze-in temperature by roughly 100 K or more here.
BARRIER, LENGTH, HOP, ATTEMPT, COOLING = 1.5, 1e-6, 3e-10, 1e13, 1.0


def relaxation_time(T):
    return LENGTH**2 / (HOP**2 * ATTEMPT / 6 * np.exp(-BARRIER / (K * T)))


freeze_T = brentq(lambda T: np.log(relaxation_time(T) * BARRIER * COOLING
                                  / (K * T**2)), 500, 1600)
remaining = quad(lambda T: 1 / (COOLING * relaxation_time(T)),
                 T_ROOM, freeze_T, epsabs=1e-10)[0]
assert 0.8 < remaining < 1.05

# Sensitivities of the oxygen-rich frozen result.
base = make_defects(RICH)


def quenched(defects, T=T_GROWTH, gap=GAP):
    return solve(T_ROOM, base, solve(T, defects, gap=gap).totals).n


GAP_DROP, ENTROPY = 0.3, 5.0
PERMITTIVITY, PAIR_DISTANCE, NEIGHBOURS = 10.0, 0.33e-9, 4
pair_energy = 3 * sc.e / (4 * np.pi * sc.epsilon_0 * PERMITTIVITY * PAIR_DISTANCE)
pair_factor = 1 + NEIGHBOURS * DONORS / GA_SITES * np.exp(pair_energy / (K * T_GROWTH))
n_gap = quenched(base, gap=GAP - GAP_DROP)
entropy_defects = make_defects(RICH, multiplier=np.exp(ENTROPY))
n_entropy = quenched(entropy_defects)
n_pair = quenched(make_defects(RICH, multiplier=pair_factor))
n_freeze = quenched(base, T=freeze_T)
n_hot = solve(T_HOT, base, rich[0].totals).n
assert min(n_gap, n_entropy, n_pair, n_freeze) > 50 * rich[2].n
bohr = 4 * np.pi * sc.epsilon_0 * PERMITTIVITY * sc.hbar**2 / (
    MASS_E * sc.m_e * sc.e**2)
mott = (0.25 / bohr)**3 * 1e-6

print(f"Growth, room temperature: {T_GROWTH:.0f}, {T_ROOM:.0f} K")
print(f"Gap, donor depth: {GAP:.2f}, {DONOR_DEPTH:.2f} eV")
print(f"Electron, hole mass: {MASS_E:.2f}, {MASS_H:.1f} m_e")
print(f"Donor total: {DONORS:.2e} cm^-3")
print(f"Ga, O site densities: {GA_SITES:.2e}, {O_SITES:.2e} cm^-3")
print(f"Oxide formation enthalpy: {HEAT:.2f} eV")
print(f"Neutral V_Ga, V_O reference energies: {GA_NEUTRAL:.2f}, {O_NEUTRAL:.2f} eV")
print("V_Ga levels above valence edge:", *GA_LEVELS, "eV")
print("V_O levels (+/0), (2+/+):", *O_LEVELS, "eV")
print(f"N_c at growth, room: {band_density(MASS_E, T_GROWTH):.3e}, "
      f"{band_density(MASS_E, T_ROOM):.3e} cm^-3")
for name, dmu, states in (("O-rich", RICH, rich), ("O-poor", POOR, poor)):
    print(f"{name}: dmu_O, E3 = {dmu:.2f}, {edge_energy(dmu):.3f} eV")
    for label, s in zip(("growth", "frozen room", "full room"), states):
        print(f" {label}: EF={s.EF:.4f} eV, n={s.n:.3e}, "
              f"V_Ga={s.totals[0]:.3e} cm^-3")
    print(f" V_O total at growth: {states[0].totals[1]:.3e} cm^-3")
    print(f" Frozen neutral donors: {DONORS - states[1].plus:.3e} cm^-3")
print(f"O-rich frozen/full electron ratio: {rich[1].n / rich[2].n:.1f}")
print(f"O-rich n + neutral donors, growth/room: {inventory[0]:.4e}, "
      f"{inventory[1]:.4e} cm^-3")
print("Scan: dmu_O (eV), E3 (eV), n frozen, n full (cm^-3)")
for dmu in (-1.0, -1.2, -1.4, -1.6, -1.8, -2.0):
    _, frozen, full = compare(dmu)
    print(f" {dmu:.1f} {edge_energy(dmu):.2f} {frozen.n:.3e} {full.n:.3e}")
print(f"Crossover E3, formula: {crossover_formula:.4f} eV")
print(f"Crossover E3, solver at 1e15, 1e17 donors: {crossovers[0]:.4f}, "
      f"{crossovers[1]:.4f} eV")
print(f"Strong case dmu_O=-0.7, E3: {edge_energy(-0.7):.3f} eV")
print(f" Solver n growth/frozen/full: {strong[0].n:.3e}, {strong[1].n:.3e}, "
      f"{strong[2].n:.3e} cm^-3")
print(f" Formula n growth/frozen/full: {law_growth:.3e}, {law_frozen:.3e}, "
      f"{law_full:.3e} cm^-3")
print(f" Donor-bound/free ratio, growth/room: {donor_bound_ratio(T_GROWTH):.4f}, "
      f"{donor_bound_ratio(T_ROOM):.4f}")
print("Variant: (2-/3-) level 4.3 eV, neutral reference 8.9 eV")
print(f" V_Ga total: {variant_growth.totals[0]:.3e} cm^-3; "
      f"growth n: {variant_growth.n:.3e} cm^-3")
print(f" Mean V_Ga charge, growth/room: {mean_charge[0]:.3f}, {mean_charge[1]:.3f} e")
print(f" Room n, charges held/re-solved: {held.n:.3e}, {variant_room.n:.3e} cm^-3")
print(f" EF growth/room: {variant_growth.EF:.4f}, {variant_room.EF:.4f} eV")
for name, (pressure, mu, n) in zip(("O-rich", "O-poor"), gas):
    print(f"{name} fixed gas: p={pressure:.2e} Pa, room dmu_O={mu:.3f} eV, "
          f"full n={n:.2e} cm^-3")
print(f"Migration barrier, path, cooling: {BARRIER:.1f} eV, "
      f"{LENGTH * 1e6:.1f} um, {COOLING:.1f} K/s")
print(f"Hop length, attempt rate: {HOP * 1e9:.1f} nm, {ATTEMPT:.1e} s^-1")
print(f"Relaxation time growth/room: {relaxation_time(T_GROWTH):.2e}, "
      f"{relaxation_time(T_ROOM):.2e} s")
print(f"Freeze-in T: {freeze_T:.1f} K; remaining relaxation: {remaining:.3f}")
print(f"O-rich n, frozen at that T: {n_freeze:.3e} cm^-3")
print(f"O-rich n, growth gap lower by {GAP_DROP:.1f} eV: {n_gap:.3e} cm^-3")
print(f"O-rich n, formation entropy {ENTROPY:.0f} k: {n_entropy:.3e} cm^-3")
print(f"Pairing: permittivity {PERMITTIVITY:.0f}, distance "
      f"{PAIR_DISTANCE * 1e9:.2f} nm, {NEIGHBOURS} sites")
print(f"Pair energy {pair_energy:.3f} eV, factor {pair_factor:.2f}, "
      f"O-rich n {n_pair:.3e} cm^-3")
print(f"O-rich frozen n at {T_HOT:.0f} K: {n_hot:.3e} cm^-3")
print(f"Mott density estimate: {mott:.2e} cm^-3")
print("success")
```

It prints:

```
Growth, room temperature: 1200, 300 K
Gap, donor depth: 4.80, 0.04 eV
Electron, hole mass: 0.28, 3.0 m_e
Donor total: 1.00e+17 cm^-3
Ga, O site densities: 3.80e+22, 5.70e+22 cm^-3
Oxide formation enthalpy: -10.50 eV
Neutral V_Ga, V_O reference energies: 10.50, 4.70 eV
V_Ga levels above valence edge: 1.7 2.2 2.7 eV
V_O levels (+/0), (2+/+): 3.0 3.6 eV
N_c at growth, room: 2.974e+19, 3.718e+18 cm^-3
O-rich: dmu_O, E3 = -1.40, -0.450 eV
 growth: EF=4.1436 eV, n=5.203e+16, V_Ga=1.582e+16 cm^-3
 frozen room: EF=4.6847 eV, n=4.276e+16, V_Ga=1.582e+16 cm^-3
 full room: EF=4.5298 eV, n=1.075e+14, V_Ga=3.329e+16 cm^-3
 V_O total at growth: 7.879e+08 cm^-3
 Frozen neutral donors: 9.789e+15 cm^-3
O-poor: dmu_O, E3 = -2.00, 0.450 eV
 growth: EF=4.2101 eV, n=9.897e+16, V_Ga=1.810e+13 cm^-3
 frozen room: EF=4.7018 eV, n=8.257e+16, V_Ga=1.810e+13 cm^-3
 full room: EF=4.7018 eV, n=8.261e+16, V_Ga=1.176e+10 cm^-3
 V_O total at growth: 2.608e+11 cm^-3
 Frozen neutral donors: 1.738e+16 cm^-3
O-rich frozen/full electron ratio: 397.9
O-rich n + neutral donors, growth/room: 5.2546e+16, 5.2546e+16 cm^-3
Scan: dmu_O (eV), E3 (eV), n frozen, n full (cm^-3)
 -1.0 -1.05 7.553e+15 4.695e+10
 -1.2 -0.75 1.888e+16 2.247e+12
 -1.4 -0.45 4.276e+16 1.075e+14
 -1.6 -0.15 7.228e+16 5.032e+15
 -1.8 0.15 8.180e+16 7.967e+16
 -2.0 0.45 8.257e+16 8.261e+16
Crossover E3, formula: 0.2150 eV
Crossover E3, solver at 1e15, 1e17 donors: 0.2148, 0.1970 eV
Strong case dmu_O=-0.7, E3: -1.500 eV
 Solver n growth/frozen/full: 2.245e+15, 1.810e+15, 1.418e+08 cm^-3
 Formula n growth/frozen/full: 2.262e+15, 1.824e+15, 1.418e+08 cm^-3
 Donor-bound/free ratio, growth/room: 0.0099, 0.2528
Variant: (2-/3-) level 4.3 eV, neutral reference 8.9 eV
 V_Ga total: 3.622e+16 cm^-3; growth n: 2.546e+16 cm^-3
 Mean V_Ga charge, growth/room: -2.051, -2.761 e
 Room n, charges held/re-solved: 2.073e+16, 9.442e+10 cm^-3
 EF growth/room: 4.0696, 4.3479 eV
O-rich fixed gas: p=4.17e+04 Pa, room dmu_O=-0.285 eV, full n=4.65e+04 cm^-3
O-poor fixed gas: p=3.81e-01 Pa, room dmu_O=-0.435 eV, full n=8.46e+05 cm^-3
Migration barrier, path, cooling: 1.5 eV, 1.0 um, 1.0 K/s
Hop length, attempt rate: 0.3 nm, 1.0e+13 s^-1
Relaxation time growth/room: 1.33e+01, 1.05e+20 s
Freeze-in T: 1079.7 K; remaining relaxation: 0.895
O-rich n, frozen at that T: 3.330e+16 cm^-3
O-rich n, growth gap lower by 0.3 eV: 8.257e+16 cm^-3
O-rich n, formation entropy 5 k: 9.777e+15 cm^-3
Pairing: permittivity 10, distance 0.33 nm, 4 sites
Pair energy 1.309 eV, factor 4.31, O-rich n 2.890e+16 cm^-3
O-rich frozen n at 423 K: 4.811e+16 cm^-3
Mott density estimate: 2.31e+18 cm^-3
success
```
